# Why an InGaN interlayer helps one Ga-polar tunnel junction and hinders its reverse

**Question.** A thin InGaN layer, grown coherently between p-GaN and n-GaN on Ga-polar material, assists interband tunnelling when the n-GaN lies above the p-GaN. With the same layer and the same doping, but with p-GaN above n-GaN, its polarization opposes the junction field. Why does the layer order matter, and how much?

**Answer.** Two directions have to be compared. The polarization of the InGaN is tied to the crystal axis, so its field points the same way whatever the doping. The junction field points from the positive donors to the negative acceptors, so it turns over when the doped layers are exchanged.

## The direction fixed by the crystal

Let $z$ point upwards along the growth direction, which for Ga-polar material is $+c=[0001]$. InGaN has a larger in-plane lattice constant than GaN. A pseudomorphic layer adopts that of GaN, so its in-plane strain $\varepsilon_1$ is negative. The layer is free to expand vertically, so its vertical stress vanishes:

$$2C_{13}\varepsilon_1+C_{33}\varepsilon_3=0,\qquad \varepsilon_3=-\frac{2C_{13}}{C_{33}}\varepsilon_1>0 .$$

Here $\varepsilon_3$ is the vertical strain and the $C_{ij}$ are elastic constants. With equal strain along both in-plane directions, the piezoelectric polarization is

$$P_{\rm pz}=2e_{31}\varepsilon_1+e_{33}\varepsilon_3
=2\varepsilon_1\left(e_{31}-e_{33}\frac{C_{13}}{C_{33}}\right).$$

In these nitrides $e_{31}<0$ and $e_{33}>0$. The bracket is negative, $\varepsilon_1$ is negative, and their product is positive: the piezoelectric polarization points up.

What matters electrically is the excess $\Delta P=P_{\rm InGaN}-P_{\rm GaN}$, which also contains the difference of spontaneous polarizations. With the parameters used here that difference is small and negative, so $\Delta P$ stays positive.

Bound charge has density $-dP/dz$. Integrated across an interface, this gives the sheet charge $P_{\rm below}-P_{\rm above}$:

- at the lower interface, GaN below InGaN, it is $-\Delta P$;
- at the upper interface, InGaN below GaN, it is $+\Delta P$.

The layer therefore has positive charge on top and negative charge underneath, and its own field points down. If no other charge contributes, the displacement $D_z=\epsilon_iE_z+\Delta P$ vanishes, and

$$E_z=-\frac{\Delta P}{\epsilon_i},$$

where $\epsilon_i$ is the permittivity of InGaN.

If n-GaN is above, the junction field also points down and the two contributions agree. If p-GaN is above, the junction field points up and they disagree. Growing on the opposite crystal face reverses $\Delta P$ relative to the growth direction, and exchanges the two cases.

## The total field in the layer

This gives the sign, but the depletion regions respond to the layer, so the fields cannot simply be added at fixed depletion width. Assume abrupt interfaces, an undoped layer of thickness $d$ without mobile carriers, and fully depleted GaN regions of widths $w_n$ and $w_p$. The two bound sheets cancel each other, so neutrality requires

$$D_0\equiv qN_Dw_n=qN_Aw_p,$$

where $q$ is the elementary charge and $N_D$, $N_A$ are the donor and acceptor densities.

Let $F$ be the layer field counted positive from n towards p. There is no free charge in the layer, so its displacement has magnitude $D_0$ and also points from n to p.

For n above p, $E_z=-F$ and $D_z=-D_0$. Hence $-D_0=-\epsilon_iF+\Delta P$, or $F=(D_0+\Delta P)/\epsilon_i$. For p above n, $E_z=F$ and $D_z=D_0$, so $F=(D_0-\Delta P)/\epsilon_i$. Both results are contained in

$$F=\frac{D_0+s\Delta P}{\epsilon_i},\qquad
s=\begin{cases}+1&\text{n above p}\\-1&\text{p above n.}\end{cases}$$

The charge $D_0$ follows from the total potential drop $V=V_{\rm bi}+V_R$, the built-in potential plus any reverse bias. In each depleted GaN region the field rises linearly from zero to $D_0/\epsilon_g$, where $\epsilon_g$ is the permittivity of GaN. The drop on the n side is therefore

$$\frac12\frac{D_0}{\epsilon_g}w_n=\frac{D_0^2}{2\epsilon_gqN_D},$$

and the p side gives the same expression with $N_A$. Adding the layer's drop $Fd$ gives

$$AD_0^2+B(D_0+s\Delta P)=V,$$

$$A=\frac{1}{2\epsilon_gqN_{\rm eff}},\qquad
\frac1{N_{\rm eff}}=\frac1{N_D}+\frac1{N_A},\qquad B=\frac d{\epsilon_i}.$$

Band offsets do not enter $V$, because both ends are GaN. The positive root is

$$D_0=\frac{-B+\sqrt{B^2+4A(V-sB\Delta P)}}{2A}.$$

To see that the response of the depletion regions cannot overturn the sign argument, vary $\Delta P$ at fixed $V$, $d$ and doping. Differentiating the balance gives

$$(2AD_0+B)\frac{dD_0}{d\Delta P}+sB=0,$$

so that

$$\frac{dF}{d\Delta P}=\frac1{\epsilon_i}\left(\frac{dD_0}{d\Delta P}+s\right)
=\frac{s}{\epsilon_i}\,\frac{2AD_0}{2AD_0+B}.$$

While $D_0>0$, the last fraction lies between zero and one. Polarization therefore raises $F$ for n above p and lowers it for p above n, but by less than its own field $\Delta P/\epsilon_i$, because the depletion charge partly compensates.

## Opposing is not the same as reversing

For p above n, the net field vanishes when $D_0=\Delta P$. The whole potential then drops in GaN, and $A\Delta P^2=V$. If $A\Delta P^2>V$, the balance is met at a smaller $D_0$ and the net field is reversed. The condition for reversal is thus

$$N_{\rm eff}<\frac{\Delta P^2}{2\epsilon_gqV}.$$

The thickness has dropped out, since a layer without field has no potential drop. In more heavily doped junctions the polarization still opposes, but leaves a weakened field in the original direction.

## From field to tunnelling

An electron passing from the valence band on the p side to the conduction band on the n side crosses an energy gap. A symmetric two-band model describes the states in it:

$$(E-E_c)(E-E_v)=\frac{E_g}{2m}\hbar^2k^2 .$$

Here $E_c$ and $E_v$ are the band edges, $E_g=E_c-E_v$, and $m$ is the tunnelling mass. Near $E_c$ the factor $E-E_v$ is close to $E_g$, which restores $E-E_c=\hbar^2k^2/2m$. Inside the gap $k^2=-\kappa^2$, so

$$\kappa^2=\frac{2m}{\hbar^2}\frac{(E-E_v)(E_c-E)}{E_g}.$$

The transmission is taken as $e^{-S}$ with $S=2\int\kappa\,dx$ over the forbidden path. In a uniform field, put $u=E-E_v=qFx$, so that $dx=du/(qF)$:

$$S=\frac{2}{\hbar qF}\sqrt{\frac{2m}{E_g}}\int_0^{E_g}\sqrt{u(E_g-u)}\,du .$$

The integrand traces a semicircle of radius $E_g/2$, whose area is $\pi E_g^2/8$. Therefore

$$S=\frac{\pi\sqrt{2m}\,E_g^{3/2}}{4\hbar qF}.$$

A stronger field shortens the path and a smaller gap lowers $\kappa$ as well. This expression covers the whole barrier when the layer's potential drop contains the complete tunnelling path. Any forbidden stretch left in GaN adds to $S$.

## A numerical case

Take 5.5 nm of In$_{0.3}$Ga$_{0.7}$N at 300 K, with $N_D=1.0\times10^{20}$ cm$^{-3}$ and $N_A=5.0\times10^{19}$ cm$^{-3}$. These are round values for a heavily doped tunnel junction, and the material parameters are rough typical ones. The strains are $\varepsilon_1=-3.24\%$ and $\varepsilon_3=1.91\%$. The piezoelectric part is 4.86 μC/cm², and the spontaneous difference reduces the excess to $\Delta P=4.62$ μC/cm². With a relative permittivity of 11.8, the layer's own field is 4.43 MV/cm, pointing down.

The Fermi level lies 0.391 eV above the conduction edge in bulk n-GaN and 0.102 eV above the valence edge in bulk p-GaN. With a GaN gap of 3.43 eV,

$$V_{\rm bi}=3.43+0.391-0.102=3.72\ {\rm V}.$$

The doping gives $N_{\rm eff}=3.33\times10^{19}$ cm$^{-3}$. In SI units, $A\simeq1017$ V m$^4$/C² and $B\simeq52.7$ V m²/C, so $B\Delta P\simeq2.44$ V. At zero bias and for n above p,

$$D_0=\frac{-52.7+\sqrt{52.7^2+4(1017)(3.72-2.44)}}{2(1017)}
\simeq0.0180\ {\rm C/m^2},$$

which is 1.80 μC/cm². The field is $(1.80+4.62)$ μC/cm² divided by $\epsilon_i$, or 6.16 MV/cm. For p above n, $-2.44$ becomes $+2.44$. Then $D_0=5.61$ μC/cm², and the field is 0.95 MV/cm.

A control with $\Delta P=0$, but the same layer gap and offsets, has 3.82 MV/cm. Polarization thus adds 2.34 MV/cm in one order and removes 2.87 MV/cm in the other. Both changes are smaller than 4.43 MV/cm, as the derivative requires. The total GaN depletion width is 3.4 nm for n above p, 7.5 nm for the control and 10.5 nm for p above n. The favourable order moves the potential drop into the layer; the other expels it into GaN.

These fields can be compared with a numerical solution of Poisson's equation that includes Fermi–Dirac carriers in GaN and incomplete acceptor ionization, but still no carriers in the layer. It gives 5.89, 3.63 and 0.79 MV/cm for n above p, the control and p above n. The formula is high by 0.16 to 0.27 MV/cm, since it omits the soft depletion edges and the incomplete ionization.

Mobile carriers in the layer matter most for n above p. Its conduction edge beside n-GaN falls 0.71 eV below the Fermi level, and a semiclassical calculation puts $1.2\times10^{13}$ electrons per cm² in the layer. They screen its interior, and the mid-layer field falls from 5.89 to 5.46 MV/cm. The control falls to 3.48 MV/cm, and p above n stays at 0.79 MV/cm.

The semiclassical count ignores confinement. A triangular well with an impenetrable wall would have its lowest level 0.90 eV above the corner, above the Fermi level. But the real wall is a conduction offset of 0.79 eV, so the state leaks into GaN and that estimate is not reliable either. The correct electron number needs a quantum calculation of the whole junction.

## What the fields do to transmission

The tunnelling energy is held midway between the bulk conduction edge on the n side and the bulk valence edge on the p side, 0.247 eV below the Fermi level. This is a favourable choice: close to either of these two edges, $S$ is larger by about 3 to 5 in the junctions with the InGaN layer, though their ranking stays the same. At small bias the states at the chosen energy are almost full on both sides, and thermal weighting moves the current up to about 0.15 eV below the Fermi level. The tunnelling mass is $0.20\,m_0$, with $m_0$ the free-electron mass. Integrating $\kappa$ through the numerical bands, with carriers in the layer, gives:

| Junction | $S$ | $e^{-S}$ |
|---|---:|---:|
| n above p | 14.1 | $8\times10^{-7}$ |
| same layer, $\Delta P=0$ | 27.7 | $9\times10^{-13}$ |
| p above n | 39.5 | $7\times10^{-18}$ |
| plain GaN | 27.4 | $1\times10^{-12}$ |

The control separates polarization from the other effects of the layer. Without polarization, $S$ stays nearly as it was in plain GaN in this example, because two changes almost cancel: an undoped layer with the gap of GaN would weaken the field and raise $S$ to about 34, and the smaller gap of InGaN brings it back to 27.7. Turning on $\Delta P$ then raises the transmission factor by nearly six orders of magnitude for n above p, and lowers it by about five for p above n. The smaller gap still matters in the favourable order: with the same polarization but the gap of GaN, $S$ would be about 20 instead of 14.1. With the layer emptied of carriers the order is the same: 12.0, 26.2 and 39.5 for the first three rows.

For n above p the layer drops 3.07 V, more than its gap of 2.30 eV requires. Putting the mid-layer field of 5.46 MV/cm into the uniform-field formula gives

$$S=\frac{\pi}{4}\,\frac{\sqrt{2m}}{\hbar}\,\frac{E_g^{3/2}}{qF}
\simeq\frac{\pi}{4}\,(2.29)\,\frac{2.30^{3/2}}{0.546}\simeq11.5,$$

with energies in eV and lengths in nm. The integral over the numerical bands inside the layer is also 11.5. The remaining 2.6 comes from forbidden stretches in GaN, 2.2 of it on the n side. Between that stretch and the gap of the layer lies an allowed pocket of the InGaN conduction band, so the barrier is double, and $e^{-S}$ ignores the interference between its two parts. Coherent two-band propagation through the same bands gives about $3\times10^{-6}$ at this energy, four times $e^{-S}$, and roughly 2 to 20 times $e^{-S}$ across the band overlap. For the other three junctions it stays within a factor of 1.5 of $e^{-S}$. As a separate test of the formula, direct integration of the two-band Schrödinger equation in this field gives a transmission of $1.010\times10^{-5}$, against $1.012\times10^{-5}$ from $e^{-S}$.

A large peak field alone is not enough. Plain GaN reaches 6.31 MV/cm, more than the mid-layer field of the favourable junction. But its gap is larger, and its field falls linearly away from the junction. If the peak field extended over the whole path, the formula would give $S\simeq18$, not 27.4.

## Thickness and doping limits

For n above p, $D_0$ reaches zero at

$$d^*=\frac{\epsilon_iV}{\Delta P}.$$

Here $d^*=3.72\ {\rm V}/(4.43\ {\rm MV/cm})\simeq8.4$ nm at zero bias. Beyond this the depletion formula no longer applies. If the layer held no carriers, the GaN edges would accumulate them. With carriers allowed in the layer, as in the 12 nm case below, electrons collect at its n end and holes at its p end instead. Either way, a limited potential drop is spread over a longer layer.

A layer that is too thin fails differently: its bound charges form a dipole with a small potential step, and much of the barrier stays in GaN. With composition and doping fixed, and carriers included, $S$ is 20.4 at 2 nm, 15.4 at 4 nm, 14.1 at 5.5 nm, 17.7 at 8 nm and 25.7 at 12 nm. The best of these five thicknesses is 5.5 nm; the scan is too coarse to locate the optimum closely.

For p above n at zero bias, the formula puts the reversal threshold at $N_{\rm eff}=2.00\times10^{19}$ cm$^{-3}$, with the built-in potential of about 3.6 V that belongs to this lighter doping (3.72 V would give $1.95\times10^{19}$ cm$^{-3}$). The Poisson solution, with both dopings scaled together, gives $2.13\times10^{19}$ cm$^{-3}$. The example lies above both values, so its field is weakened but not reversed. At 0.4 times its doping, the field is $-0.72$ MV/cm: it now points from p towards n.

Reverse bias increases $V$ and raises $F$, counted from n towards p, in both orders. At 1 V the depletion formula gives 7.12 MV/cm for n above p and 1.50 MV/cm for p above n. Bias can help the unfavourable junction, but it does not change the sign of the polarization contribution.

## Comparison with a real junction

The favourable order is the one obtained when a tunnel contact is grown on top of a Ga-polar diode that ends in p-GaN: InGaN follows, then n-GaN. The assumed acceptor density is high, and so is the strain for this thickness. Rough equilibrium estimates of the critical thickness range from 1.6 to about 3 nm, depending on the type of dislocation assumed, so a coherent 5.5 nm layer would have to be metastable. If 30% of the strain relaxed, with the gap held fixed, $S$ would rise from 14.1 to 17.7 and the transmission factor would fall about 40-fold, before any effect of the defects themselves.

Other inputs matter too. A second set of polarization constants, referred to a hexagonal rather than a zincblende structure, gives $\Delta P=5.11$ μC/cm² and $S=13.3$. A set with bowing of the spontaneous polarization and a nonlinear piezoelectric term goes the other way: the spontaneous difference turns positive, yet $\Delta P$ falls to about 4.1 μC/cm² and $S$ rises to about 15. The electron densities use a parabolic band; with the two-band dispersion instead, the Fermi level in n-GaN lies 0.35 eV above the edge and $S$ is 14.6. Raising the tunnelling mass to $0.30\,m_0$ gives $S=17.2$. The InGaN gap used here is that of the relaxed alloy. With typical deformation potentials, the compression raises it by roughly 0.1 eV, and $S$ by about 0.3 to 0.6. The two-band model also assumes that the uppermost valence band is the one coupled to the conduction band. For motion along $c$ in compressed InGaN, the coupled band lies lower, by roughly 0.3 to 0.4 eV with typical deformation potentials. At the same mass and potential profile, a shift of 0.4 eV would raise the layer's part of $S$ from 11.5 to about 14.4 (14.6 from the uniform-field formula). At 400 K, a gap reduction of 0.5 meV/K at unchanged field lowers the layer's part of $S$ from 11.5 to 11.1.

The transmission factors are not contact resistances. A current also requires the occupied and empty states at every energy, the transverse momenta and the bias. Traps and alloy fluctuations may open further paths, which this coherent model leaves out. Impact ionization under reverse bias is left out too. These omissions limit the predicted current, but not the electrostatic reason for the asymmetry: exchanging n and p turns the junction field over, while the crystal keeps the polarization field pointing down. The numerical output below lists the inputs and the main results.

## Table of computed values

```
In fraction: 0.30
Layer thickness: 5.5 nm
Donors, acceptors: 1.0e+20, 5.0e+19 cm^-3
Temperature: 300 K
GaN gap: 3.43 eV
InGaN gap: 2.30 eV
Offsets conduction, valence: 0.79, 0.34 eV
Rel. permittivity GaN, InGaN: 10.4, 11.8
Masses electron/tunnel, hole: 0.20, 1.50 m0
Acceptor level above valence edge: 0.17 eV
Strain in-plane, vertical: -3.24, 1.91 %
Piezoelectric polarization along +c: 4.86 uC/cm2
Excess polarization dP along +c: 4.62 uC/cm2
dP, hexagonal reference set: 5.11 uC/cm2
Layer's own field along +c: -4.43 MV/cm
Fermi level above n-GaN conduction edge: 0.391 eV
Fermi level above p-GaN valence edge: 0.102 eV
Built-in potential: 3.72 V
Tunnelling energy from Fermi level: -0.247 eV
Mid-layer field, n towards p, MV/cm (formula; Poisson, empty layer; with layer carriers):
  n above p: 6.16; 5.89; 5.46
  dP = 0: 3.82; 3.63; 3.48
  p above n: 0.95; 0.79; 0.79
Depletion charge D0; total GaN depletion width (formula):
  n above p: 1.80 uC/cm2; 3.38 nm
  dP = 0: 3.99 uC/cm2; 7.47 nm
  p above n: 5.61 uC/cm2; 10.50 nm
Plain GaN peak field (Poisson): 6.31 MV/cm
Exponent S, empty layer; S with layer carriers; exp(-S) of latter:
  n above p: 11.96; 14.07; 7.7e-07
  dP = 0: 26.19; 27.74; 9.0e-13
  p above n: 39.46; 39.52; 6.8e-18
Plain GaN S; exp(-S): 27.44; 1.2e-12
Below, Poisson values include layer carriers unless stated
S inside layer, Poisson; formula: 11.50; 11.50
Two-band P direct; formula: 1.010e-05; 1.012e-05
S for n above p at 2, 4, 8, 12 nm: 20.41, 15.39, 17.67, 25.73
Thickness d* for zero depletion: 8.39 nm
Reversal Neff, Poisson; formula: 2.13e+19; 2.00e+19 cm^-3
Example Neff: 3.33e+19 cm^-3
p above n field at 0.4 x doping: -0.72 MV/cm
Formula field at 1 V reverse, n above p; p above n: 7.12; 1.50 MV/cm
S with 30% strain relaxation: 17.73
S with hexagonal reference dP: 13.30
S with tunnel mass 0.30 m0: 17.23
Layer S at 400 K, gap -0.5 meV/K, same field: 11.13
Rough equilibrium critical thickness: 1.6 nm
Layer voltage drop, n above p: 3.07 V
InGaN corner depth below Fermi level: 0.71 eV
Hard-wall confinement energy there: 0.90 eV
Semiclassical electron sheet in layer: 1.2e+13 cm^-2
```
